# Ionic mixing and orbital polarisation in H₂: the gains do not add

## Statement

Take two electrons in a spin singlet, two clamped protons A and B a distance $R$ apart, and the nonrelativistic Coulomb Hamiltonian including $1/R$. Formulas are in atomic units. The binding energy, measured from two ground-state atoms, is $D=-1-E$.

Let $r_a$ be the distance from A, and $z_a$ the axial coordinate measured from A towards B. Define

$$s_a=\sqrt{\zeta^3/\pi}\;e^{-\zeta r_a},\qquad p_a=\zeta z_a s_a,\qquad a=\frac{s_a+\lambda p_a}{\sqrt{1+\lambda^2}},$$

and let $s_b$, $p_b$, $b$ be their mirror images on B. The orbitals $s_a$ and $p_a$ are orthonormal. Write $ab$ for $a(1)b(2)$, $S=\langle a|b\rangle$ and $w=\zeta R$. The trial function

$$\Psi(c,\lambda)=ab+ba+c\,(aa+bb)\tag{1}$$

has the energy expectation value $E(c,\lambda)$. Weinbaum's function has $\lambda=0$, and Rosen's has $c=0$.

**Equivalence.** With $\sigma_{g,u}=(a\pm b)/\sqrt{2(1\pm S)}$,

$$\Psi=(1+c)(1+S)\,\sigma_g\sigma_g-(1-c)(1-S)\,\sigma_u\sigma_u.\tag{2}$$

Optimising $c$ is therefore a two-configuration interaction (CI). At $\lambda=0$ it interpolates between the Heitler–London form ($c=0$) and the molecular-orbital form ($c=1$).

**Ionic mixing.** Weinbaum's function has its minimum at $R=1.43$ bohr, $\zeta=1.19$ and $c_W=0.26$, with $D_e=4.03$ eV. All energies below are taken at this $R$ and $\zeta$ and belong to the trial family (1).

**Polarisation.** Rosen's function gives $D=4.02$ eV at $\lambda_R=0.093$.

**Both together.** Joint optimisation gives $D=4.09$ eV. Its gain over the Heitler–London form is smaller than the sum of the separate gains.

## A wrong attempt

The following argument is wrong, and so is its answer.

1. The Heitler–London form has $D_0=3.752$ eV. Ionic mixing alone gains $G_W=0.274$ eV, and polarisation alone gains $G_R=0.271$ eV.
2. One correction transfers an electron and the other deforms an atom, so they act independently: $E(c,\lambda)=E(c,0)+E(0,\lambda)-E(0,0)$.
3. Each term is then minimised separately, at $c_W$ and $\lambda_R$, giving

$$D_{\rm add}=D_0+G_W+G_R=4.296\ \text{eV}\qquad\textbf{(wrong).}$$

## The symptom

The argument names a wave function, $\Psi(c_W,\lambda_R)$, and that function does not have the claimed energy. Its expectation value, from (4) below, gives $D=4.043$ eV. The variational principle does not protect $D_{\rm add}$, which comes from adding two expectation values and subtracting a third.

The second step also predicts that the best $c$ is independent of $\lambda$. The CI solution (5) instead gives $c=0.264$ at $\lambda=0$ and $c=0.135$ at $\lambda_R$. Polarised orbitals need less ionic admixture.

## The faulty line

The second step is at fault. The fundamental theorem of calculus gives

$$E(c,\lambda)=E(c,0)+E(0,\lambda)-E(0,0)+\Delta(c,\lambda),$$

$$\Delta(c,\lambda)=\int_0^c\!dc'\int_0^\lambda\!d\lambda'\,\frac{\partial^2E}{\partial c'\,\partial\lambda'}.$$

That step drops $\Delta$. Its leading term, proportional to $c\lambda$, has the same order as the terms in $c^2$ and $\lambda^2$ that fix the separate minima. Small parameters therefore do not justify dropping it.

The distinction between transfer and deformation fails as well, because

$$(a+\mu b)(b+\mu a)+(b+\mu a)(a+\mu b)=(1+\mu^2)\,\Psi,\qquad c=\frac{2\mu}{1+\mu^2}.$$

Ionic mixing is thus itself an orbital deformation: it adds some $s_b$ to $s_a$, where polarisation adds some $p_a$.

Put $S_0=\langle s_a|s_b\rangle$. Mirror symmetry and $z_a+z_b=R$ give $\langle p_a|s_b\rangle=wS_0/2$. The normalised part of $s_b$ orthogonal to $s_a$ then has the overlap

$$\frac{\langle p_a|s_b-S_0s_a\rangle}{\sqrt{1-S_0^2}}=\frac{wS_0}{2\sqrt{1-S_0^2}}=0.76$$

with $p_a$. The two corrections supply in part the same change of the orbital.

## The mended derivation

### Reduction to two configurations

Since $(a\pm b)(a\pm b)=aa+bb\pm(ab+ba)$,

$$\Psi=\tfrac12(1+c)(a+b)(a+b)-\tfrac12(1-c)(a-b)(a-b).$$

Inserting the normalised orbitals proves (2) for every $\lambda$.

Now measure lengths in units of $1/\zeta$, so that the nuclei are $w$ apart. For $i,j\in\{a,b\}$ define

$$T_{ij}=\langle i|-\tfrac12\nabla^2|j\rangle,\quad U_{ij}=\langle i|r_a^{-1}+r_b^{-1}|j\rangle,\quad h_{ij}=\zeta^2T_{ij}-\zeta U_{ij}.$$

Let $\rho_{ij}=i(\mathbf r)j(\mathbf r)$, and let $(\rho|\rho')$ be the Coulomb repulsion of two densities. Four such integrals occur:

$$I=(\rho_{aa}|\rho_{aa}),\quad J=(\rho_{aa}|\rho_{bb}),\quad K=(\rho_{ab}|\rho_{ab}),\quad L=(\rho_{aa}|\rho_{ab}).$$

The densities of $\sigma_g$ and $\sigma_u$ are $(\rho_{aa}+\rho_{bb}\pm2\rho_{ab})/[2(1\pm S)]$. Their transition density is $(\rho_{aa}-\rho_{bb})/(2\sqrt{1-S^2})$. The Hamiltonian matrix between the two configurations is therefore

$$\begin{aligned}H_{gg},H_{uu}&=\frac{2(h_{aa}\pm h_{ab})}{1\pm S}+\zeta\,\frac{I+J+2(K\pm2L)}{2(1\pm S)^2}+\frac{\zeta}{w},\\ H_{gu}&=\zeta\,\frac{I-J}{2(1-S^2)}.\end{aligned}\tag{3}$$

By (2), $\Psi\propto\sigma_g\sigma_g-t\,\sigma_u\sigma_u$, and

$$E(c,\lambda)=\frac{H_{gg}-2tH_{gu}+t^2H_{uu}}{1+t^2},\qquad t=\frac{(1-c)(1-S)}{(1+c)(1+S)}.\tag{4}$$

The minimum over $t$ is the lower eigenvalue:

$$\begin{aligned}E_-(\lambda)&=\tfrac12(H_{gg}+H_{uu})-\sqrt{\tfrac14(H_{uu}-H_{gg})^2+H_{gu}^2},\\ t&=\frac{H_{gg}-E_-}{H_{gu}},\qquad c=\frac{1-S-t(1+S)}{1-S+t(1+S)}.\end{aligned}\tag{5}$$

$H_{gu}$ is the self-repulsion of a real density and is positive. Hence $t>0$ and $-1<c<1$, so the CI ground state belongs to the family (1).

### Unpolarised orbitals

At $\lambda=0$ the integrals are the standard 1s ones, with $T_{aa}=1/2$, $I=5/8$ and Sugiura's formula for $K$:

$$\begin{aligned}S_0&=e^{-w}\left(1+w+\tfrac13w^2\right),\qquad T_{ab}=\tfrac12e^{-w}\left(1+w-\tfrac13w^2\right),\\ U_{aa}&=\left(1+\tfrac1w\right)\left(1-e^{-2w}\right),\qquad U_{ab}=2e^{-w}(1+w),\\ J&=\tfrac1w-e^{-2w}\left(\tfrac1w+\tfrac{11}8+\tfrac34w+\tfrac16w^2\right),\\ L&=e^{-w}\left(w+\tfrac18+\tfrac5{16w}\right)-e^{-3w}\left(\tfrac18+\tfrac5{16w}\right),\\ K&=e^{-2w}\left[\tfrac58-w-\tfrac15\left(\tfrac34w+3w^2+\tfrac13w^3\right)\right]\\ &\quad+\tfrac6{5w}\left[S_0^2(\gamma+\ln w)+\bar S_0^2\,\mathrm{Ei}(-4w)-2S_0\bar S_0\,\mathrm{Ei}(-2w)\right].\end{aligned}$$

Here $\bar S_0(w)=S_0(-w)$, $\gamma$ is Euler's constant and Ei is the exponential integral.

At fixed $w$ and $c$, (4) has the form $\zeta^2\mathcal T+\zeta\mathcal V$. Its minimum is $-\mathcal V^2/(4\mathcal T)$, at $\zeta=-\mathcal V/(2\mathcal T)$. Minimising this numerically over $w$ and $c$ gives the stated Weinbaum equilibrium, with $w=1.71$.

### Polarised orbitals

In the coordinates $\xi=(r_a+r_b)/w$ and $\eta=(r_a-r_b)/w$,

$$a=\frac{e^{-w(\xi+\eta)/2}\left[1+\tfrac12\lambda w(1+\xi\eta)\right]}{\sqrt{\pi(1+\lambda^2)}},\qquad d\tau=\frac{\pi w^3}{4}(\xi^2-\eta^2)\,d\xi\,d\eta,$$

and $b$ follows from $\eta\to-\eta$. The kinetic operator acts as

$$-\tfrac12\nabla^2s_a=\left(\frac1{r_a}-\frac12\right)s_a,\qquad-\tfrac12\nabla^2p_a=\left(\frac2{r_a}-\frac12\right)p_a.$$

Thus $T_{aa}$ stays $1/2$, and the other one-electron integrals are integrals of polynomials times exponentials over $\xi\ge1$, $|\eta|\le1$.

For axially symmetric densities, Neumann's expansion of $1/r_{12}$ reduces to

$$\frac2w\sum_l(2l+1)P_l(\xi_<)Q_l(\xi_>)P_l(\eta_1)P_l(\eta_2),$$

with Legendre functions $P_l$ and $Q_l$. Substituting $Q_l(\xi)=P_l(\xi)\int_\xi^\infty dx/[(x^2-1)P_l(x)^2]$ and exchanging the integrations gives

$$\begin{aligned}(\rho|\rho')&=\frac2w\sum_l(2l+1)\int_1^\infty\frac{F_l[\rho](x)\,F_l[\rho'](x)}{(x^2-1)P_l(x)^2}\,dx,\\ F_l[\rho](x)&=\int_{\xi<x}\rho\,P_l(\xi)P_l(\eta)\,d\tau.\end{aligned}\tag{6}$$

For $K$ and $L$ the sum ends at $l=4$, because $(\xi^2-\eta^2)\rho_{ab}$ has degree at most four in $\eta$. For $I$ and $J$ it is cut after $l=6$. At $\lambda=0$ this reproduces the closed forms numerically.

With these integrals in (3), minimising $E(0,\lambda)$ over $0\le\lambda\le1/3$ gives Rosen's result. Minimising $E_-(\lambda)$ over the same interval gives the joint optimum, with $\Delta$ included.

## Size of the error

| Function | $c$ | $\lambda$ | $D$ (eV) |
|---|---|---|---|
| Molecular orbital | 1 | 0 | 3.475 |
| Heitler–London form | 0 | 0 | 3.752 |
| Weinbaum | 0.264 | 0 | 4.026 |
| Rosen | 0 | 0.093 | 4.023 |
| Both, at the separate optima | 0.264 | 0.093 | 4.043 |
| Both, jointly optimised | 0.182 | 0.060 | 4.091 |
| Added gains (wrong) | – | – | 4.296 |

The dropped term is $\Delta(c_W,\lambda_R)=0.253$ eV. Joint optimisation lowers both parameters and recovers 0.048 eV of it. The sum of gains therefore overbinds by **0.206 eV**.

The joint gain is 0.339 eV, against the claimed 0.544 eV, an overestimate of 61 %. Polarisation gains 0.271 eV when applied to the Heitler–London form, but 0.065 eV once ionic mixing is included.